# Drift, diffusion and branching in importance-sampled imaginary-time evolution: a numerical check

```python
"""
Result under test (Hartree atomic units, unit mass):
  if  d(phi)/d(tau) = -(H - E_T) phi,  H = -(1/2) Laplacian + V,
  then f = psi_T * phi obeys
  df/dtau = (1/2) Laplacian f - div(f v) - (E_L - E_T) f,
  v = grad ln|psi_T|  (drift),  E_L = (H psi_T)/psi_T  (local energy).
psi_T: real trial function, E_T: constant reference energy, tau: imaginary time.
Model: V = x^2/2 + lam x^4, psi_T = exp(-a x^2/2), one particle on a line.
N = integral of f (total weight); E_mix = average of E_L over f.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.linalg import expm, eigh

# ---- general identity in three dimensions, arbitrary functions ----
coords = sp.symbols("x y z", real=True)
psi_g, phi_g, V_g = [sp.Function(n)(*coords) for n in ("psi", "phi", "V")]
ET_g = sp.Symbol("E_T", real=True)


def laplacian(g):
    return sum(sp.diff(g, c, 2) for c in coords)


f_g = psi_g * phi_g
EL_g = -laplacian(psi_g) / (2 * psi_g) + V_g
from_phi = psi_g * (laplacian(phi_g) / 2 - (V_g - ET_g) * phi_g)
div_fv = sum(sp.diff(f_g * sp.diff(sp.log(psi_g), c), c) for c in coords)
from_f = laplacian(f_g) / 2 - div_fv - (EL_g - ET_g) * f_g
assert sp.simplify(sp.expand(from_phi - from_f)) == 0

# ---- model, with drift and local energy obtained by differentiation ----
x = coords[0]
a_s, lam_s, ET_s = sp.Rational(6, 5), sp.Rational(1, 10), sp.Rational(3, 5)
a, lam, E_T = float(a_s), float(lam_s), float(ET_s)
V_s = x**2 / 2 + lam_s * x**4
psi_s = sp.exp(-a_s * x**2 / 2)
v_s = sp.simplify(sp.diff(psi_s, x) / psi_s)
EL_s = sp.expand(sp.simplify(-sp.diff(psi_s, x, 2) / (2 * psi_s)) + V_s)
assert sp.simplify(v_s + a_s * x) == 0
assert sp.expand(EL_s - (a_s / 2 + (1 - a_s**2) * x**2 / 2
                         + lam_s * x**4)) == 0
drift = sp.lambdify(x, v_s, "numpy")
local_energy = sp.lambdify(x, EL_s, "numpy")
potential = sp.lambdify(x, V_s, "numpy")

# ---- road 1: phi from diagonalization of H in a sinc basis ----
grid = np.linspace(-6.0, 6.0, 301)
h = grid[1] - grid[0]
n = len(grid)
sep = np.arange(n)[:, None] - np.arange(n)[None, :]
safe = np.where(sep == 0, 1, sep)
kinetic = np.where(sep == 0, np.pi**2 / 3, 2.0 / safe**2)
kinetic = kinetic * np.where(sep % 2 == 0, 1.0, -1.0) / (2 * h**2)
levels, states = eigh(kinetic + np.diag(potential(grid)))
E0 = levels[0]
psi = np.exp(-a * grid**2 / 2)
phi_start = np.exp(-a * (grid - 1.0)**2 / 2)
phi_start /= h * np.sum(psi * phi_start)
coeff = states.T @ phi_start


def phi_at(tau):
    return states @ (np.exp(-(levels - E_T) * tau) * coeff)


def summary(f):
    total = h * np.sum(f)
    return np.array([total, h * np.sum(grid * f) / total,
                     h * np.sum(local_energy(grid) * f) / total])


# ---- road 2: f from the derived equation, fourth-order differences ----
def band(entries):
    return sum(c * np.eye(n, k=k) for k, c in entries.items())


D1 = band({-2: 1 / 12, -1: -2 / 3, 1: 2 / 3, 2: -1 / 12}) / h
D2 = band({-2: -1 / 12, -1: 4 / 3, 0: -5 / 2, 1: 4 / 3, 2: -1 / 12}) / h**2
v_diag = np.diag(drift(grid))
source = np.diag(local_energy(grid) - E_T)
half_step = expm(0.5 * (D2 / 2 - D1 @ v_diag - source))
f_start = psi * phi_start


def f_at(tau):
    return np.linalg.matrix_power(half_step, round(2 * tau)) @ f_start


start = summary(f_start)
start_var = h * np.sum((grid - start[1])**2 * f_start)
assert abs(start[1] - 0.5) < 1e-9 and abs(start_var - 1 / (2 * a)) < 1e-9

times = (0.5, 1.0, 2.0)
road1, road2, deviation = {}, {}, 0.0
for t in times:
    f1, f2 = psi * phi_at(t), f_at(t)
    deviation = max(deviation, np.max(np.abs(f1 - f2)) / np.max(f1))
    road1[t], road2[t] = summary(f1), summary(f2)
    assert np.allclose(road1[t], road2[t], atol=1e-4)
assert deviation < 1e-4  # discretization error of the difference formulas

# ---- deliberately wrong equations must fail the same comparison ----
wrong = {
    "doubled drift": D2 / 2 - 2 * D1 @ v_diag - source,
    "drift outside divergence": D2 / 2 - v_diag @ D1 - source,
    "no source term": D2 / 2 - D1 @ v_diag,
}
f_ref = psi * phi_at(1.0)
wrong_dev = {}
for name, generator in wrong.items():
    f_wrong = expm(generator) @ f_start
    wrong_dev[name] = np.max(np.abs(f_wrong - f_ref)) / np.max(f_ref)
    assert wrong_dev[name] > 0.01

# ---- term-by-term balance at x = 1, tau = 0 ----
f0_s = sp.sqrt(a_s / sp.pi) * sp.exp(-a_s * (x - sp.Rational(1, 2))**2)


def at_one(expr):
    return float(expr.subs(x, 1))


f_one = at_one(f0_s)
diffusion_one = at_one(sp.diff(f0_s, x, 2) / 2)
drift_one = at_one(-sp.diff(f0_s * v_s, x))
source_one = at_one(-(EL_s - ET_s) * f0_s)
sum_one = diffusion_one + drift_one + source_one
i_one = int(np.argmin(np.abs(grid - 1.0)))
dt = 1e-4
direct_one = psi[i_one] * (phi_at(dt) - phi_at(-dt))[i_one] / (2 * dt)
assert abs(sum_one - direct_one) < 1e-6

# ---- weight balance and long-time limits ----
dt = 1e-3
N_plus = summary(psi * phi_at(1 + dt))[0]
N_minus = summary(psi * phi_at(1 - dt))[0]
growth = (np.log(N_plus) - np.log(N_minus)) / (2 * dt)
assert abs(growth - (E_T - road1[1.0][2])) < 1e-5
late = f_at(12.0)
E_late = summary(late)[2]
ground = np.abs(states[:, 0])
mixed = psi * ground
mixed /= h * np.sum(mixed)
assert abs(E_late - E0) < 1e-4
assert np.max(np.abs(late / (h * np.sum(late)) - mixed)) < 1e-4
psi2 = psi**2 / (h * np.sum(psi**2))
no_source_late = expm(12.0 * wrong["no source term"]) @ f_start
assert np.max(np.abs(no_source_late - psi2)) < 1e-4
E_var = h * np.sum(local_energy(grid) * psi2)
assert E_var > E0


# ---- spread of the branching rate with and without guidance ----
def mean_and_spread(values, density):
    p = density / np.sum(density)
    m = np.sum(p * values)
    return m, np.sqrt(np.sum(p * (values - m)**2))


mean_EL, spread_EL = mean_and_spread(local_energy(grid), mixed)
mean_V, spread_V = mean_and_spread(potential(grid), ground)
assert abs(mean_EL - E0) < 1e-6 and abs(mean_V - E0) < 1e-6
assert spread_EL < 0.25 * spread_V

# ---- road 3: weighted random walkers ----
rng = np.random.default_rng(12345)
walkers, step = 200000, 0.01


def walk(drift_fn, rate_fn, mean, variance):
    """Return {tau: (positions, weights)} at the recorded times."""
    pos = mean + np.sqrt(variance) * rng.standard_normal(walkers)
    log_w = np.zeros(walkers)
    rate = rate_fn(pos)
    record = {}
    marks = {round(t / step): t for t in times}
    for k in range(1, max(marks) + 1):
        pos = (pos + step * drift_fn(pos)
               + np.sqrt(step) * rng.standard_normal(walkers))
        new_rate = rate_fn(pos)
        log_w -= step * (0.5 * (rate + new_rate) - E_T)
        rate = new_rate
        if k in marks:
            record[marks[k]] = (pos.copy(), np.exp(log_w))
    return record


def weighted(values, w):
    m = np.sum(w * values) / np.sum(w)
    return m, np.sqrt(np.sum((w * (values - m))**2)) / np.sum(w)


def effective_fraction(w):
    return np.sum(w)**2 / (walkers * np.sum(w**2))


guided = walk(drift, local_energy, 0.5, 1 / (2 * a))
road3 = {}
for t in times:
    pos, w = guided[t]
    road3[t] = ((np.mean(w), np.std(w) / np.sqrt(walkers)),
                weighted(pos, w), weighted(local_energy(pos), w))
    for (value, error), exact in zip(road3[t], road1[t]):
        # five standard errors plus 0.003, an allowance wider than the
        # first-order time-step error
        assert abs(value - exact) < 5 * error + 0.003
plain = walk(lambda q: 0.0 * q, potential, 1.0, 1 / a)
w_plain = plain[2.0][1]
N_plain = np.sum(phi_at(2.0)) / np.sum(phi_start)
err_plain = np.std(w_plain) / np.sqrt(walkers)
assert abs(np.mean(w_plain) - N_plain) < 5 * err_plain + 0.003
eff_guided = effective_fraction(guided[2.0][1])
eff_plain = effective_fraction(w_plain)
assert eff_guided > eff_plain

# ---- node at x = 0: weight balance in the pocket x > 0 ----
node_psi = x * sp.exp(-a_s * x**2 / 2)
node_v = sp.simplify(sp.diff(node_psi, x) / node_psi)
node_EL = sp.simplify(-sp.diff(node_psi, x, 2) / (2 * node_psi)) + V_s


def pocket(phi):
    """Return (dN/dtau from phi, source integral, current at the node)."""
    f = node_psi * phi
    rate = node_psi * (sp.diff(phi, x, 2) / 2 - (V_s - ET_s) * phi)
    src = sp.simplify(-(node_EL - ET_s) * f)
    current = sp.simplify(f * node_v - sp.diff(f, x) / 2)
    integrals = [quad(sp.lambdify(x, g, "numpy"), 0, 10, epsabs=1e-11)[0]
                 for g in (rate, src)]
    return integrals[0], integrals[1], float(sp.limit(current, x, 0))


bump = sp.exp(-(x - 1)**2 / 2)
free_rate, free_source, free_J = pocket(bump)
fixed_rate, fixed_source, fixed_J = pocket(x * bump)
assert abs(free_rate - free_source - free_J) < 1e-8
assert abs(free_J - float(bump.subs(x, 0)) / 2) < 1e-12 and free_J > 0.1
assert abs(fixed_J) < 1e-12 and abs(fixed_rate - fixed_source) < 1e-8

# ---- output ----
print(f"a = {a:.1f} bohr^-2, lam = {lam:.1f} hartree/bohr^4")
print(f"E_T = {E_T:.1f} hartree; times tau in hartree^-1")
print(f"start of f: mean x = {start[1]:.4f} bohr, "
      f"variance = {start_var:.5f} bohr^2")
print("At x = 1 bohr, tau = 0 (f in bohr^-1, rates in hartree/bohr):")
print(f"  f = {f_one:.6f}")
print(f"  drift velocity v = {float(v_s.subs(x, 1)):.4f} hartree*bohr")
print(f"  local energy E_L = {at_one(EL_s):.4f} hartree")
print(f"  diffusion term  (1/2) f''       = {diffusion_one:.6f}")
print(f"  drift term      -(f v)'         = {drift_one:.6f}")
print(f"  source term     -(E_L - E_T) f  = {source_one:.6f}")
print(f"  sum of the three terms          = {sum_one:.6f}")
print(f"  psi_T dphi/dtau, from H         = {direct_one:.6f}")
print("N (no unit), mean x (bohr), E_mix (hartree):")
print("  tau 0.0 start           ", " ".join(f"{q:.5f}" for q in start))
for t in times:
    print(f"  tau {t} phi by diagonal. ",
          " ".join(f"{q:.5f}" for q in road1[t]))
    print(f"  tau {t} f by derived eq. ",
          " ".join(f"{q:.5f}" for q in road2[t]))
    print(f"  tau {t} walkers          ",
          " ".join(f"{q:.5f}" for q, _ in road3[t]))
    print(f"  tau {t} walker std. error",
          " ".join(f"{e:.5f}" for _, e in road3[t]))
print(f"walkers = {walkers}, time step = {step} hartree^-1")
print(f"largest |f difference| / max f, three times: {deviation:.1e}")
print("Same measure at tau = 1 for wrong equations:")
for name, value in wrong_dev.items():
    print(f"  {name}: {value:.3f}")
print(f"d ln N/dtau at tau = 1: {growth:.6f} hartree")
print(f"E_T - E_mix at tau = 1: {E_T - road1[1.0][2]:.6f} hartree")
print(f"E_mix at tau = 12, derived eq.: {E_late:.6f} hartree")
print(f"ground energy E_0, diagonalization: {E0:.6f} hartree")
print(f"E_L averaged over psi_T^2: {E_var:.6f} hartree")
print(f"spread of E_L over psi_T phi_0: {spread_EL:.4f} hartree")
print(f"spread of V over phi_0: {spread_V:.4f} hartree")
print(f"effective walker fraction, tau = 2, guided: {eff_guided:.3f}")
print(f"effective walker fraction, tau = 2, plain: {eff_plain:.3f}")
print("Pocket x > 0, psi_T = x exp(-a x^2/2), model units:")
print(f"  phi = exp(-(x-1)^2/2): dN/dtau = {free_rate:.6f}")
print(f"    source integral = {free_source:.6f}, J(0) = {free_J:.6f}")
print(f"  phi = x exp(-(x-1)^2/2): dN/dtau = {fixed_rate:.6f}")
print(f"    source integral = {fixed_source:.6f}, J(0) = {fixed_J:.6f}")
print("PASS")
```

Running it gives:

```
a = 1.2 bohr^-2, lam = 0.1 hartree/bohr^4
E_T = 0.6 hartree; times tau in hartree^-1
start of f: mean x = 0.5000 bohr, variance = 0.41667 bohr^2
At x = 1 bohr, tau = 0 (f in bohr^-1, rates in hartree/bohr):
  f = 0.457854
  drift velocity v = -1.2000 hartree*bohr
  local energy E_L = 0.4800 hartree
  diffusion term  (1/2) f''       = -0.219770
  drift term      -(f v)'         = -0.109885
  source term     -(E_L - E_T) f  = 0.054943
  sum of the three terms          = -0.274713
  psi_T dphi/dtau, from H         = -0.274713
N (no unit), mean x (bohr), E_mix (hartree):
  tau 0.0 start            1.00000 0.50000 0.57417
  tau 0.5 phi by diagonal.  1.01795 0.26949 0.56044
  tau 0.5 f by derived eq.  1.01795 0.26949 0.56044
  tau 0.5 walkers           1.01789 0.26661 0.56045
  tau 0.5 walker std. error 0.00010 0.00142 0.00019
  tau 1.0 phi by diagonal.  1.03866 0.14675 0.55936
  tau 1.0 f by derived eq.  1.03866 0.14675 0.55936
  tau 1.0 walkers           1.03843 0.14374 0.55971
  tau 1.0 walker std. error 0.00013 0.00144 0.00017
  tau 2.0 phi by diagonal.  1.08189 0.04371 0.55916
  tau 2.0 f by derived eq.  1.08189 0.04371 0.55916
  tau 2.0 walkers           1.08167 0.04153 0.55872
  tau 2.0 walker std. error 0.00017 0.00144 0.00016
walkers = 200000, time step = 0.01 hartree^-1
largest |f difference| / max f, three times: 8.4e-07
Same measure at tau = 1 for wrong equations:
  doubled drift: 0.424
  drift outside divergence: 0.699
  no source term: 0.037
d ln N/dtau at tau = 1: 0.040641 hartree
E_T - E_mix at tau = 1: 0.040641 hartree
E_mix at tau = 12, derived eq.: 0.559146 hartree
ground energy E_0, diagonalization: 0.559146 hartree
E_L averaged over psi_T^2: 0.560417 hartree
spread of E_L over psi_T phi_0: 0.0770 hartree
spread of V over phi_0: 0.9834 hartree
effective walker fraction, tau = 2, guided: 0.995
effective walker fraction, tau = 2, plain: 0.415
Pocket x > 0, psi_T = x exp(-a x^2/2), model units:
  phi = exp(-(x-1)^2/2): dN/dtau = -0.583682
    source integral = -0.886948, J(0) = 0.303265
  phi = x exp(-(x-1)^2/2): dN/dtau = -1.039904
    source integral = -1.039904, J(0) = 0.000000
PASS
```
